# Slab-truncated Coulomb kernel and RPA correlation energy of an isolated layer: a program that tests the result

```python
# Slab-truncated Coulomb kernel and RPA correlation energy of a layer (Hartree units).
# Tested: FT of step(R-|z|)/r is 4pi/(q^2+k^2)[1-e^{-qR}cos kR+(k/q)e^{-qR}sin kR];
# for d<=R<=L-d the supercell RPA energy equals the isolated one; the bare-kernel image
# error and its large-L laws, with theta integrated ("stack") or theta=0 ("Gamma").
# q in-plane, k=(2 pi n+theta)/L normal wave vector, u imaginary frequency, L cell height,
# d width of a hard-wall well, chi0=sum_a rho_a Pi_a rho_a, rho_j=phi_1 phi_j, dens=kF^2/2pi.
import numpy as np
from numpy.polynomial.legendre import leggauss
from scipy.special import j0, jn_zeros, zeta, ellipkm1
from scipy.integrate import quad
from scipy.constants import physical_constants as pc

pi = np.pi
meV = 1e3*pc['Hartree energy in eV'][0]
d, kF, M, w0 = 6.0, 0.5, 4, 0.5
dens = kF**2/(2*pi)
jj = np.arange(1, M+1)
gap = (jj**2-1)*pi**2/(2*d**2)
assert kF**2/2 < gap[1]

def gl(a, b, n):
    x, w = leggauss(n)
    return a+(b-a)*(x+1)/2, w*(b-a)/2
def v_cut(q, k, R):
    e = np.exp(-q*R)
    return 4*pi/(q*q+k*k)*(-np.expm1(-q*R)+2*e*np.sin(k*R/2)**2+e*k/q*np.sin(k*R))
def v_half(q, n, L):
    f = np.where(n % 2 == 0, -np.expm1(-q*L/2), 1+np.exp(-q*L/2))
    return 4*pi/(q*q+(2*pi*n/L)**2)*f
def v_bare(q, k): return 4*pi/(q*q+k*k)

# in-plane transform: direct Hankel integral between Bessel zeros, averaged partial sums
q, z = 0.4, 1.5
edges = np.concatenate(([0], jn_zeros(0, 80)/q)); parts = []
for a, b in zip(edges[:-1], edges[1:]):
    r, w = gl(a, b, 40); parts.append(2*pi*np.sum(w*r*j0(q*r)/np.hypot(r, z)))
ps = np.cumsum(parts)[-30:]
while len(ps) > 1: ps = (ps[1:]+ps[:-1])/2
assert abs(ps[0]/(2*pi/q*np.exp(-q*z))-1) < 1e-8
print(f"Hankel q=0.4 z=1.5: numeric {ps[0]:.8f}, formula {2*pi/q*np.exp(-q*z):.8f} bohr")
# truncated transform with 1/r as a superposition of Gaussians
sg = np.exp(np.arange(-30, 8, 0.05))
for q, k, R in [(0.3, 0.0, 6.0), (0.3, 0.8, 7.0), (0.05, 2*pi/12, 6.0), (1.0, 2.1, 4.0)]:
    zz, wz = gl(0, R, 60)
    plane = 2*np.sqrt(pi)*0.05*(sg*np.exp(-zz[:, None]**2/sg**2-q*q*sg**2/4)).sum(1)
    num = 2*np.sum(wz*np.cos(k*zz)*plane)
    assert abs(num/v_cut(q, k, R)-1) < 1e-9
    print(f"q={q} k={k:.4f} R={R}: quad {num:.6f} cut {v_cut(q,k,R):.6f} bare {v_bare(q,k):.6f} bohr^2")
# q -> 0 structure
for k, R in [(0.0, 6.0), (0.7, 6.0), (2*pi/12, 6.0), (4*pi/12, 6.0)]:
    ref = 2*quad(lambda s: -2*pi*s*np.cos(k*s), 0, R)[0]
    v0 = 4*pi/k**2*(1-np.cos(k*R)-k*R*np.sin(k*R)) if k else -2*pi*R*R
    assert abs(ref-v0) < 1e-9*R*R
    assert abs(v_cut(1e-6, k, R)-4*pi*R*np.sinc(k*R/pi)/1e-6-ref) < 1e-3  # O(qR^3)
vneg = v_cut(0.05, 4*pi/16, 7.0); assert vneg < 0
print(f"v_cut(q=0.05, n=2, L=16, R=7) = {vneg:.4f} bohr^2")
# Fourier synthesis against explicit images
q, L = 0.3, 12.0; n = np.arange(-200000, 200001); m = np.arange(-50, 51)
for z in (1.3, 8.0):
    cs = np.cos(2*pi*n*z/L)
    img = 2*pi/q*np.exp(-q*abs(z-m*L))
    wb, wt = np.sum(cs*v_bare(q, 2*pi*n/L))/L, np.sum(cs*v_half(q, n, L))/L
    assert abs(wb-img.sum()) < 1e-7 and abs(wt-img.max()) < 1e-7
    assert abs(img.sum()-2*pi/q*np.cosh(q*(L/2-z))/np.sinh(q*L/2)) < 1e-10
    print(f"q=0.3 L=12 z={z}: w_bare {wb:.6f}, w_cut {wt:.6f} bohr")
# theta averages of s
x = 0.7
for N in (3, 400):
    s = 1/(np.exp(x-2j*pi*np.arange(N)/N)-1)
    assert abs(s.real.mean()-1/np.expm1(N*x)) < 1e-13
assert abs(np.mean(abs(s)**2)-1/np.expm1(2*x)) < 1e-12
assert abs(2*np.mean(s.real**2)-1/np.expm1(2*x)) < 1e-12
root = lambda x: np.sqrt(np.tanh(x/2))*2/pi*ellipkm1(np.tanh(x/2)**2)
assert abs(np.sqrt(1+2*s.real).mean()-root(x)) < 1e-12

# model response
def Pi(model, q, u):
    q = q[:, None, None]; u = u[None, :, None]; D = gap+q*q/2
    if model == 'metal':
        w = D+1j*u; t = w+np.sqrt(w*w-(q*kF)**2)
        return -2*kF**2/pi*t.real/abs(t)**2
    P = -2*dens*D/(u*u+D*D)
    P[..., 0] = (-dens*q*q/(u*u+(w0+q*q/2)**2))[..., 0]
    return P
kk, wk = gl(0, kF, 80); ph = np.linspace(0, 2*pi, 400, endpoint=False)
for q in (0.3, 1.4):
    P = Pi('metal', np.array([q]), np.array([0.2]))[0, 0]
    for j in range(M):
        D = gap[j]+q*q/2+q*kk[:, None]*np.cos(ph)
        ref = -4/(2*pi)*np.sum(wk*kk*np.mean(D/(0.04+D*D), axis=1))
        assert abs(P[j]/ref-1) < 1e-9
u = np.exp(np.arange(np.log(1e-12), np.log(1e5), 0.4)); wu = 0.4*u
xs = 0.3/(2*kF)
S0 = -np.sum(wu*Pi('metal', np.array([0.3]), u)[0, :, 0])/(pi*dens)
assert abs(S0-2/pi*(np.arcsin(xs)+xs*np.sqrt(1-xs*xs))) < 1e-6  # 1/u tail cut at 1e5

rho = lambda x: 2/d*np.sin(pi*x/d)*np.sin(jj.reshape((M,)+(1,)*np.ndim(x))*pi*x/d)
xa, wa = gl(0, d, 48); ta, wt_ = gl(0, 1, 48)
X = np.repeat(xa, 48); Xp = X*np.tile(ta, 48); dist = X-Xp
T = rho(X)[:, None, :]*rho(Xp)[None, :, :]*(np.repeat(wa*xa, 48)*np.tile(wt_, 48))
T = T+T.transpose(1, 0, 2)
charge = np.eye(M)[0]
def V_iso(q):  # real-space quadrature of the isolated kernel
    A = np.einsum('abi,qi->qab', T, np.expm1(-q[:, None]*dist))
    return 2*pi/q[:, None, None]*(np.outer(charge, charge)+A)
def form(k):
    c = lambda p: 0.5*(np.exp(0.5j*(p-k)*d)*np.sinc((p-k)*d/(2*pi))
                       + np.exp(-0.5j*(p+k)*d)*np.sinc((p+k)*d/(2*pi)))
    return c((jj[:, None]-1)*pi/d)-c((jj[:, None]+1)*pi/d)
def V_pw(q, L, kind, theta=0.0, R=None):  # plane-wave sum
    n = np.arange(-int(60*L/(2*pi)), int(60*L/(2*pi))+1); k = (2*pi*n+theta)/L
    Q = q[:, None]
    v = v_bare(Q, k) if kind == 'bare' else v_half(Q, n, L) if kind == 'half' else v_cut(Q, k, R)
    F = form(k); pair = (F.conj()[:, None, :]*F[None, :, :]).reshape(M*M, -1)
    V = (v@pair.T).reshape(-1, M, M)/L
    return V.real if theta == 0 else V
def f_rpa(P, V):
    r = np.sqrt(-P)
    lam = np.linalg.eigvalsh(r[..., :, None]*V[:, None]*r[..., None, :])
    return np.sum(np.log1p(lam)-lam, axis=-1)
def qgrid(e, n=20):
    g = [gl(np.log(a), np.log(b), n) for a, b in zip(e[:-1], e[1:])]
    q = np.exp(np.concatenate([a for a, b in g]))
    return q, q*np.concatenate([b for a, b in g])
integrate = lambda f, q, wq: (wq*q)@f@wu/(4*pi*pi)
zq, wzq = gl(-d/2, d/2, 64); rz = rho(zq+d/2)*wzq
def moments(model, q, u):
    P = Pi(model, q, u); r = np.sqrt(-P)
    e = charge+2*np.sinh(q[:, None]*zq/2)**2@rz.T; o = np.sinh(q[:, None]*zq)@rz.T
    b = np.stack([r*e[:, None], r*o[:, None]], axis=-1)
    A = np.eye(M)+r[..., :, None]*V_iso(q)[:, None]*r[..., None, :]
    chi = -np.sum(b*np.linalg.solve(A, b), axis=-2); chi0 = -np.sum(b*b, axis=-2)
    return chi[..., 0], chi[..., 1], chi0[..., 0]-chi0[..., 1]
def df_image(mom, q, L, sin2):  # rank-two image term, sin2 = sin^2(theta/2)
    ce, co, d0 = mom; q = q[:, None]; c = 2*pi/q
    eps = np.exp(-q*L); om = -np.expm1(-q*L); den = om*om+4*eps*sin2
    res = eps*(om-2*sin2)/den
    return np.log1p(-2*c*res*(ce-co)-4*c*c*(eps*ce)*(eps*co)/den)+2*c*res*d0
ys = np.arange(-30, 22, 0.4)
def image_error(model, L, q, wq):
    mom = moments(model, q, u)
    st = sum(0.4/(pi*np.cosh(y))*df_image(mom, q, L, 1/(1+np.exp(-2*y))) for y in ys)
    return integrate(df_image(mom, q, L, 0.0), q, wq), integrate(st, q, wq)

# full plane-wave determinant against isolated + rank-two formula; window d<=R<=L-d
q1, u1, L = np.array([0.25]), np.array([0.3]), 14.0
for model in ('metal', 'gapped'):
    P = Pi(model, q1, u1); f0 = f_rpa(P, V_iso(q1))[0, 0]
    for th in (0.0, 1.1, pi):
        k = (2*pi*np.arange(-120, 121)+th)/L; F = form(k)
        chi0 = (F.T*P[0, 0])@F.conj()/L
        full = lambda v: np.linalg.slogdet(np.eye(len(k))-chi0*v)[1]+np.trace(chi0*v).real
        df = df_image(moments(model, q1, u1), q1, L, np.sin(th/2)**2)[0, 0]
        assert abs(full(v_bare(q1[0], k))-f0-df) < 1e-9 and abs(df) > 1e-4
        assert abs(full(v_cut(q1[0], k, L/2))-f0) < 1e-9
for R, ok in [(4.0, False), (6.0, True), (7.0, True), (10.0, True), (12.0, False)]:
    err = abs(V_pw(q1, 16.0, 'cut', 0.6, R)-V_iso(q1)).max()
    assert (err < 1e-8) if ok else (err > 1e-3)
    print(f"L=16 theta=0.6 q=0.25 R={R}: max|V-V_iso| = {err:.2e} bohr")

print(f"d={d} bohr, kF={kF} 1/bohr, dens={dens:.6f} 1/bohr^2, w0={w0} Ha, M={M}")
print(f"E_F={kF**2/2:.4f} Ha, E_j-E_1 =", np.round(gap[1:], 4), "Ha")
panels = [1e-7, 1e-5, 1e-3, 0.03, 0.3, 2*kF, 3, 20]
q, wq = qgrid(panels); qc, wc = qgrid(panels, 14)
for model in ('metal', 'gapped'):
    P = Pi(model, q, u); E = lambda V: integrate(f_rpa(P, V), q, wq)
    E0 = E(V_iso(q))
    assert abs(integrate(f_rpa(Pi(model, qc, u), V_iso(qc)), qc, wc)/E0-1) < 1e-4
    print(f"{model}: E_iso = {E0:.4e} Ha/bohr^2 = {E0/dens:.5f} Ha/e = {E0/dens*meV:.1f} meV/e")
    assert abs(E(V_pw(q, 16.0, 'cut', R=7.0))/E0-1) < 1e-8
    for L in (12.0, 24.0, 48.0, 96.0):
        dg, ds = image_error(model, L, q, wq)
        dpw = E(V_pw(q, L, 'bare'))-E0; dt = E(V_pw(q, L, 'half'))-E0
        assert abs(dpw-dg) < 1e-6*abs(dg)+1e-12 and abs(dt/E0) < 1e-8 and ds < 0
        print(f" L={L:g}: Gamma {dpw/dens:+.4e} stack {ds/dens:+.4e} cut {dt/dens:+.0e} Ha/e")
        if L == 12: print(f"  L=12: Gamma {dpw/dens*meV:+.3f}, stack {ds/dens*meV:+.3f} meV/e")
    for L in (8.0, 10.0):
        dt = E(V_pw(q, L, 'half'))-E0; assert abs(dt/E0) > 1e-7
        print(f" L={L:g} < 2d: cut error {dt/dens:+.3e} Ha/e")

# large-L laws; polarizabilities from the q=0 kernel -2 pi |z-z'| in the odd sector
odd = [1, 3]; zm = (rz@zq)[odd]; Vz = (-2*pi*T@dist)[np.ix_(odd, odd)]
r = np.sqrt(2*dens*gap[odd]/(u[:, None]**2+gap[odd]**2)); b = r*zm
az = np.sum(b*np.linalg.solve(np.eye(2)+r[:, :, None]*Vz*r[:, None, :], b[..., None])[..., 0], 1)
az0 = np.sum(b*b, 1); ap = dens/(u*u+w0*w0)
Iz, Ia = wu@(az0-az), wu@(ap+az)**2
c3, c4 = 2*zeta(3)/pi*Iz, -3*zeta(4)/8*Ia
Cs = quad(lambda x: x**1.5*(root(x)-1), 0, 30, limit=200)[0]/(4*pi)
Cg = quad(lambda x: x**1.5*(np.tanh(x/2)**-0.5-1), 0, 45, limit=200)[0]/(4*pi)
wp = np.sqrt(2*pi*dens)
print(f"static alpha_par {ap[0]:.5f}, alpha_z0 {az0[0]:.5f}, alpha_z {az[0]:.5f} bohr")
print(f"int(az0-az)du = {Iz:.6f} Ha bohr, int(apar+az)^2 du = {Ia:.6f} Ha bohr^2")
print(f"C_s = {Cs:.6f}, C_Gamma = {Cg:.6f}, sqrt(2 pi n) = {wp:.4f}, kF/6 = {kF/6:.6f} a.u.")
res = []
for L in (2000.0, 4000.0):
    qa, wa_ = qgrid(np.array([1e-8, 1e-5, 1e-3, 0.03, 0.3, 2, 10, 50])/L)
    mg, ms = image_error('metal', L, qa, wa_); gg, gs = image_error('gapped', L, qa, wa_)
    res.append([gs*L**4, gg*L**3, ms*L**2.5, (mg+kF/(6*L*L)-c3/L**3)*L**2.5])
ext = 2*np.array(res[1])-np.array(res[0])  # removes the relative 1/L correction
names = ["gapped stack L^-4 (Ha bohr^2)", "gapped Gamma L^-3 (Ha bohr)",
         "metal stack L^-5/2 (Ha bohr^1/2)", "metal Gamma L^-5/2 part (Ha bohr^1/2)"]
for nm, a, bnum, c in zip(names, [c4, c3, Cs*wp, Cg*wp], ext, res[1]):
    assert abs(bnum/a-1) < 1e-3
    print(f"{nm}: law {a:+.6f}, L=4000 {c:+.6f}, extrapolated {bnum:+.6f}")
print(f"metal Gamma dE*L^2 at L=4000: {mg*4000.0**2:+.6f} Ha")
print("verified")
```

Printed output:

```
Hankel q=0.4 z=1.5: numeric 8.62071302, formula 8.62071302 bohr
q=0.3 k=0.0000 R=6.0: quad 116.546261 cut 116.546261 bare 139.626340 bohr^2
q=0.3 k=0.8000 R=7.0: quad 12.030777 cut 12.030777 bare 17.214206 bohr^2
q=0.05 k=0.5236 R=6.0: quad 79.072178 cut 79.072178 bare 45.422421 bohr^2
q=1.0 k=2.1000 R=4.0: quad 2.421248 cut 2.421248 bare 2.322804 bohr^2
v_cut(q=0.05, n=2, L=16, R=7) = -148.6296 bohr^2
q=0.3 L=12 z=1.3: w_bare 15.447558, w_cut 14.180246 bohr
q=0.3 L=12 z=8.0: w_bare 8.438768, w_cut 6.308197 bohr
L=16 theta=0.6 q=0.25 R=4.0: max|V-V_iso| = 1.95e-01 bohr
L=16 theta=0.6 q=0.25 R=6.0: max|V-V_iso| = 2.66e-13 bohr
L=16 theta=0.6 q=0.25 R=7.0: max|V-V_iso| = 3.15e-13 bohr
L=16 theta=0.6 q=0.25 R=10.0: max|V-V_iso| = 2.11e-13 bohr
L=16 theta=0.6 q=0.25 R=12.0: max|V-V_iso| = 2.60e-02 bohr
d=6.0 bohr, kF=0.5 1/bohr, dens=0.039789 1/bohr^2, w0=0.5 Ha, M=4
E_F=0.1250 Ha, E_j-E_1 = [0.4112 1.0966 2.0562] Ha
metal: E_iso = -2.0020e-03 Ha/bohr^2 = -0.05032 Ha/e = -1369.1 meV/e
 L=12: Gamma -1.1276e-02 stack -1.8873e-04 cut +1e-15 Ha/e
  L=12: Gamma -306.838, stack -5.136 meV/e
 L=24: Gamma -3.0533e-03 stack -2.7788e-05 cut +1e-15 Ha/e
 L=48: Gamma -8.0709e-04 stack -4.4802e-06 cut +1e-15 Ha/e
 L=96: Gamma -2.0949e-04 stack -7.5559e-07 cut +1e-15 Ha/e
 L=8 < 2d: cut error +1.159e-05 Ha/e
 L=10 < 2d: cut error +1.018e-07 Ha/e
gapped: E_iso = -3.9453e-04 Ha/bohr^2 = -0.00992 Ha/e = -269.8 meV/e
 L=12: Gamma +2.1802e-04 stack -1.6662e-05 cut +7e-16 Ha/e
  L=12: Gamma +5.933, stack -0.453 meV/e
 L=24: Gamma +3.7430e-05 stack -1.0146e-06 cut +7e-16 Ha/e
 L=48: Gamma +5.5096e-06 stack -6.3312e-08 cut +7e-16 Ha/e
 L=96: Gamma +7.4918e-07 stack -3.9663e-09 cut +7e-16 Ha/e
 L=8 < 2d: cut error +2.413e-05 Ha/e
 L=10 < 2d: cut error +1.649e-07 Ha/e
static alpha_par 0.15915, alpha_z0 0.22632, alpha_z 0.12480 bohr
int(az0-az)du = 0.037570 Ha bohr, int(apar+az)^2 du = 0.033177 Ha bohr^2
C_s = -0.005171, C_Gamma = 0.121852, sqrt(2 pi n) = 0.5000, kF/6 = 0.083333 a.u.
gapped stack L^-4 (Ha bohr^2): law -0.013465, L=4000 -0.013464, extrapolated -0.013466
gapped Gamma L^-3 (Ha bohr): law +0.028751, L=4000 +0.028690, extrapolated +0.028750
metal stack L^-5/2 (Ha bohr^1/2): law -0.002585, L=4000 -0.002589, extrapolated -0.002585
metal Gamma L^-5/2 part (Ha bohr^1/2): law +0.060926, L=4000 +0.060934, extrapolated +0.060928
metal Gamma dE*L^2 at L=4000: -0.082363 Ha
verified
```
